# Where Padé continuation of a GW self-energy works and where it fails: a numerical check

```python
"""Pade continuation of a many-pole GW self-energy (water, G0W0@PBE, cc-pVDZ).
Result under test: Sigma(z) = sum_p R_p/(z-x_p), R_p >= 0, sampled at +-i*w_k
(k=1..n), is replaced by n Gauss-type poles t_j with weights A_j > 0.  This is
accurate in the pole-free window around midgap and fails among unresolved poles.
x_p: poles relative to midgap (eV); R_p: residues (eV^2); Omega: RPA energies.
Reference for every continuation error: the real-axis sum over the same poles."""
import numpy as np
from mpmath import mp, mpf, mpc
from scipy import constants
from pyscf import gto, dft

mp.dps = 100
HA = constants.physical_constants['Hartree energy in eV'][0]
W_MIN, W_MAX, N_MAIN = 2.0, 800.0, 16
NOISE = 1e-8

# ---------- mean field and direct RPA ----------
mol = gto.M(atom='O 0 0 0; H 0 0.757 0.587; H 0 -0.757 0.587',
            basis='cc-pvdz', verbose=0)
mf = dft.RKS(mol)
mf.xc = 'pbe'
mf.chkfile = None
mf.conv_tol = 1e-10
mf.kernel()
assert mf.converged
C, e = mf.mo_coeff, mf.mo_energy
nmo, o = len(e), mol.nelectron // 2
eri = np.einsum('pqrs,pi,qj,rk,sl->ijkl', mol.intor('int2e'), C, C, C, C,
                optimize=True)
h = np.einsum('pi,pq,qi->i', C, mf.get_hcore(), C)
bare = (h + 2 * np.einsum('nnii->n', eri[:, :, :o, :o])
        - np.einsum('niin->n', eri[:, :o, :o, :]))
mu = 0.5 * (e[o - 1] + e[o])
D = (e[None, o:] - e[:o, None]).ravel()
nx = len(D)
K = eri[:o, o:, :o, o:].reshape(nx, nx)
sq = np.sqrt(D)
om2, Zv = np.linalg.eigh(np.diag(D**2) + 4 * sq[:, None] * K * sq[None, :])
omega = np.sqrt(om2)
XY = sq[:, None] * Zv / np.sqrt(omega)[None, :]


def self_energy_poles(n):
    amp = eri[n][:, :o, o:].reshape(nmo, nx) @ XY
    sign = np.where(np.arange(nmo) < o, -1.0, 1.0)
    x = (e[:, None] + sign[:, None] * omega[None, :] - mu) * HA
    R = 2 * amp**2 * HA**2
    keep = R.ravel() > 1e-12
    return x.ravel()[keep], R.ravel()[keep]


orbitals = {'HOMO': o - 1, '2a1': 1, 'O 1s': 0}
poles = {name: self_energy_poles(n) for name, n in orbitals.items()}


def sigma(E, x, R):
    E = np.atleast_1d(E)
    return (R[None, :] / (E[:, None] - x[None, :])).sum(axis=1)


# Pole sum against imaginary-frequency integration of G times screened W
tq, wq = np.polynomial.legendre.leggauss(200)
uq, duq = (1 + tq) / (1 - tq), 2 * wq / (1 - tq)**2
w_test = 0.3
integral = {name: 0j for name in orbitals}
for u, du in zip(uq, duq):
    chi = -np.linalg.inv(np.diag((D**2 + u**2) / (4 * D)) + K)
    for name, n in orbitals.items():
        V = eri[n][:, :o, o:].reshape(nmo, nx)
        Wc = np.einsum('ma,ma->m', V @ chi, V)
        c = 1j * w_test + mu - e
        integral[name] -= du * np.sum(Wc * 2 * c / (c**2 + u**2)) / (2 * np.pi)
quad_error = 0.0
for name, (x, R) in poles.items():
    s = np.sum(R / (1j * w_test * HA - x))
    quad_error = max(quad_error, abs(integral[name] * HA - s) / abs(s))
assert quad_error < 1e-6, quad_error


# ---------- Pade approximant from axis data ----------
def axis_data(x, R, n):
    """Nodes +-i*w_k and the self-energy there, in high precision."""
    xm, Rm = [mpf(float(v)) for v in x], [mpf(float(v)) for v in R]
    z, f = [], []
    for w in np.geomspace(W_MIN, W_MAX, n):
        w = mpf(float(w))
        q = [r / (v * v + w * w) for v, r in zip(xm, Rm)]
        val = mpc(-mp.fsum(a * v for a, v in zip(q, xm)), -w * mp.fsum(q))
        z += [mpc(0, w), mpc(0, -w)]
        f += [val, mp.conj(val)]
    return z, f


def thiele(z, f):
    g, a = list(f), []
    for p in range(len(z)):
        a.append(g[p])
        for i in range(p + 1, len(z)):
            g[i] = (g[p] - g[i]) / ((z[i] - z[p]) * g[i])
    return a


def pade_value(E, z, a):
    E, t = mpf(float(E)), mpf(0)
    for p in range(len(z) - 1, 0, -1):
        t = a[p] * (E - z[p - 1]) / (1 + t)
    return (a[0] / (1 + t)).real


def median_error(grid, x, R, z, a):
    p = np.array([float(pade_value(E, z, a)) for E in grid])
    return float(np.median(np.abs(p - sigma(grid, x, R))))


def gauss_poles(x, R, n):
    """Gauss rule of the weights R_p/w(x_p), built without interpolation."""
    xm = [mpf(float(v)) for v in x]
    w2 = [mpf(float(w))**2 for w in np.geomspace(W_MIN, W_MAX, n)]
    wt = [mpf(float(r)) / mp.fprod(v * v + s for s in w2)
          for v, r in zip(xm, R)]
    old, cur = [mpf(0)] * len(xm), [mpf(1)] * len(xm)
    J, norm_old, norm0, b = mp.zeros(n), None, None, mpf(0)
    for k in range(n):
        q = [a * p * p for a, p in zip(wt, cur)]
        norm = mp.fsum(q)
        if k == 0:
            norm0 = norm
        else:
            b = norm / norm_old
            J[k, k - 1] = J[k - 1, k] = mp.sqrt(b)
        alpha = mp.fsum(a * v for a, v in zip(q, xm)) / norm
        J[k, k] = alpha
        old, cur = cur, [(v - alpha) * p - b * pp
                         for v, p, pp in zip(xm, cur, old)]
        norm_old = norm
    T, U = mp.eigsy(J)
    t = [T[j] for j in range(n)]
    A = [norm0 * U[0, j]**2 * mp.fprod(t[j]**2 + s for s in w2)
         for j in range(n)]
    return t, A


def strongest_root(level, x, R):
    """Greatest-weight solution of E = level + Sigma(E), arrowhead matrix."""
    H = np.diag(np.concatenate([[level], x]))
    H[0, 1:] = H[1:, 0] = np.sqrt(R)
    E, V = np.linalg.eigh(H)
    k = np.argmax(V[0]**2)
    return E[k], V[0, k]**2


exact_qp, pade_qp, errors, noisy, fits, gauss = {}, {}, {}, {}, {}, {}
rng = np.random.default_rng(7)
for name, n in orbitals.items():
    x, R = poles[name]
    level = (bare[n] - mu) * HA
    E, Z = strongest_root(level, x, R)
    assert abs(E - level - sigma(E, x, R)[0]) < 1e-6
    assert abs(Z * (1 + np.sum(R / (E - x)**2)) - 1) < 1e-6
    exact_qp[name] = (E, Z)
    grid = np.linspace(E - 1, E + 1, 22)
    for m in (4, 8, 12, 16):
        z, f = axis_data(x, R, m)
        a = thiele(z, f)
        fits[name, m] = (z, f, a)
        errors[name, m] = median_error(grid, x, R, z, a)
        if name == 'HOMO' or m == N_MAIN:
            gauss[name, m] = gauss_poles(x, R, m)
    z, f, a = fits[name, N_MAIN]
    t, A = gauss[name, N_MAIN]
    assert min(A) > 0
    pade_qp[name] = strongest_root(level, np.array([float(v) for v in t]),
                                   np.array([float(v) for v in A]))
    # interpolant equals Gauss-pole sum; exact error formula
    Em = mpf(float(E))
    interp = pade_value(E, z, a)
    gsum = mp.fsum(q / (Em - v) for q, v in zip(A, t))
    assert abs(interp - gsum) < mpf('1e-15') * (1 + abs(gsum))
    w2 = [mpf(float(w))**2 for w in np.geomspace(W_MIN, W_MAX, N_MAIN)]

    def q2_over_w(s):
        return (mp.fprod(s - v for v in t)**2
                / mp.fprod(s * s + v for v in w2))
    xm, Rm = [mpf(float(v)) for v in x], [mpf(float(v)) for v in R]
    direct = mp.fsum(r / (Em - v) for r, v in zip(Rm, xm)) - interp
    formula = mp.fsum(r * q2_over_w(v) / (Em - v)
                      for r, v in zip(Rm, xm)) / q2_over_w(Em)
    assert abs(direct - formula) < mpf('1e-10') * abs(direct)
    # noisy data, conjugate symmetry kept
    trial = []
    for _ in range(5):
        fn = []
        for k in range(0, len(f), 2):
            d = NOISE * (rng.normal() + 1j * rng.normal()) / np.sqrt(2)
            v = f[k] * (1 + mpc(d))
            fn += [v, mp.conj(v)]
        trial.append(median_error(grid, x, R, z, thiele(z, fn)))
    noisy[name] = float(np.median(trial))

window = {name: np.min(np.abs(poles[name][0])) for name in orbitals}
assert abs(exact_qp['HOMO'][0]) < window['HOMO']
assert abs(exact_qp['2a1'][0]) > window['2a1']
assert errors['HOMO', 16] < 0.1 * errors['HOMO', 4]
assert errors['HOMO', 16] < 0.01 and noisy['HOMO'] < 0.05
for name in ('2a1', 'O 1s'):
    assert errors[name, 16] > 10 * errors['HOMO', 16]
    assert noisy[name] > 10 * noisy['HOMO']


# ---------- rigorous bound inside the pole-free window ----------
def to_disc(z, edge):
    u = np.asarray(z, complex) / edge
    return (1 - np.sqrt(1 - u * u)) / u


def window_bound(E, edge, z, f):
    nodes = np.array([complex(v) for v in z])
    S = -float(f[0].imag) / nodes[0].imag
    zk, zE = to_disc(nodes, edge), to_disc(E, edge)
    best = np.inf
    for rho in np.linspace(0.3, 0.98, 69):
        if abs(zE) >= rho:
            continue
        c = rho * np.exp(2j * np.pi * np.arange(720) / 720)
        p = 2 * edge * c / (1 + c * c)
        dist = np.where(np.abs(p.real) >= edge, np.abs(p.imag),
                        np.minimum(abs(p - edge), abs(p + edge)))
        step = abs(p - nodes[0])
        M = 2 * S * np.max(step * (1 + step / dist))
        k = zk[np.abs(zk) < rho]
        B = np.prod(np.abs(rho * (zE - k) / (rho**2 - np.conj(k) * zE)))
        best = min(best, M * B)
    return best


xh, Rh = poles['HOMO']
lower, upper = xh[xh < 0].max(), xh[xh > 0].min()
bound_rows = []
for m in (4, 8, 12, 16):
    t = np.array([float(v) for v in gauss['HOMO', m][0]])
    inside = int(np.sum((t > lower) & (t < upper)))
    assert inside <= 1
    edge = min(np.min(np.abs(t)), window['HOMO'])
    z, f, a = fits['HOMO', m]
    for frac in (0.25, 0.75, 0.5):
        E = -frac * edge
        err = abs(float(pade_value(E, z, a)) - sigma(E, xh, Rh)[0])
        bound = window_bound(E, edge, z, f)
        assert err <= bound + 1e-11
    bound_rows.append((m, inside, edge, err, bound))

# ---------- same 1s self-energy: satellite band and distant empty interval ----
xc, Rc = poles['O 1s']
zc, fc, ac = fits['O 1s', N_MAIN]
core = (e[0] - mu) * HA
band = (core - 60.0, core - omega[0] * HA)
band_grid = np.linspace(band[0], band[1], 102)
band_error = median_error(band_grid, xc, Rc, zc, ac)
xs = np.sort(np.concatenate([xc[(xc < 0) & (xc > core - 60)]]))
k = np.argmax(np.diff(xs))
empty = (xs[k], xs[k + 1])
mid = 0.5 * (empty[0] + empty[1])
empty_grid = np.linspace(mid - 10, mid + 10, 42)
empty_error = median_error(empty_grid, xc, Rc, zc, ac)
empty_sigma = sigma(mid, xc, Rc)[0]
assert band_error > 0.5 and empty_error < 0.05 * band_error

# ---------- splitting one pole: visibility on axis and on real energies ------
delta = 1.0
axis = np.concatenate([[0.0], np.geomspace(0.1, 1e4, 400)])
split_rows = []
for name in ('HOMO', 'O 1s'):
    x, R = poles[name]
    ok = (x < 0) if name == 'HOMO' else (x > band[0]) & (x < band[1])
    j = np.argmax(np.where(ok, R, 0))
    x0, R0 = x[j], R[j]
    E = exact_qp[name][0] if name == 'HOMO' else x0 + 3.0

    def change(s):
        return abs(0.5 * R0 / (s - x0 - delta) + 0.5 * R0 / (s - x0 + delta)
                   - R0 / (s - x0))
    seen, real_change = np.max(change(1j * axis)), change(E)
    d = abs(E - x0)
    law = abs(x0) * (x0**2 - delta**2) / (d * abs(d**2 - delta**2))
    assert abs(real_change / seen / law - 1) < 1e-5
    split_rows.append((name, x0, R0, d, seen, real_change, real_change / seen))
assert split_rows[1][-1] > 100 * split_rows[0][-1]

# ---------- as many Pade poles as true poles: precise against rounded data ---
M_FEW = 16
in_band = np.where((xc > band[0]) & (xc < band[1]))[0]
few = in_band[np.argsort(Rc[in_band])[-M_FEW:]]
assert len(few) == M_FEW
with mp.workdps(250):
    z, f = axis_data(xc[few], Rc[few], M_FEW)
    a_full = thiele(z, f)
    a_round = thiele(z, [mpc(complex(v)) for v in f])
    full, rounded = [], []
    for E in np.linspace(band[0], band[1], 42):
        ref = mp.fsum(mpf(float(r)) / (mpf(float(E)) - mpf(float(v)))
                      for v, r in zip(xc[few], Rc[few]))
        full.append(float(abs(pade_value(E, z, a_full) - ref)))
        rounded.append(float(abs(pade_value(E, z, a_round) - ref)))
assert max(full) < 1e-15 and np.median(rounded) > 0.01

# ---------- output ----------
m_eV = mu * HA
print(f"Orbitals {nmo}, occupied {o}, RPA excitations {nx}")
print(f"Midgap mu = {m_eV:.3f} eV; lowest RPA energy = {omega[0]*HA:.3f} eV")
print(f"Nodes: w from {W_MIN:.0f} to {W_MAX:.0f} eV, geometric")
print(f"Pole sum vs frequency integral, max relative error {quad_error:.1e}")
print("Energies below are absolute unless marked 'from mu'")
for name, n in orbitals.items():
    E, Z = exact_qp[name]
    Ep, Zp = pade_qp[name]
    print(f"{name}: PBE level {e[n]*HA:.3f} eV, exchange-corrected level "
          f"{bare[n]*HA:.3f} eV")
    print(f"  poles kept {len(poles[name][0])}, pole-free half-width "
          f"{window[name]:.3f} eV from mu")
    print(f"  exact QP {E+m_eV:.4f} eV, Z {Z:.3f} ({E:.3f} eV from mu)")
    print(f"  Pade n=16 QP {Ep+m_eV:.4f} eV, Z {Zp:.3f}; "
          f"difference {Ep-E:.2e} eV")
    print("  median Sigma error, n=4,8,12,16: "
          + ", ".join(f"{errors[name, m]:.2e}" for m in (4, 8, 12, 16)) + " eV")
    print(f"  same, n=16, relative noise {NOISE:.0e}: {noisy[name]:.2e} eV")
print("HOMO window bound, tested at -D/2 from mu:")
for m, inside, edge, err, bound in bound_rows:
    print(f"  n={m}: Pade poles in gap {inside}, D {edge:.3f} eV, "
          f"error {err:.2e} eV, bound {bound:.2e} eV")
print(f"1s satellite band {band[0]+m_eV:.1f} to {band[1]+m_eV:.1f} eV: "
      f"median error {band_error:.2e} eV")
print(f"1s pole-free interval {empty[0]+m_eV:.1f} to {empty[1]+m_eV:.1f} eV")
print(f"  at its middle {mid+m_eV:.1f} eV: Sigma {empty_sigma:.4f} eV, "
      f"median error {empty_error:.2e} eV")
print(f"Splitting a pole by +-{delta:.0f} eV:")
for name, x0, R0, d, seen, rc, ratio in split_rows:
    print(f"  {name}: pole {x0:.2f} eV from mu, R {R0:.3f} eV^2, "
          f"probe distance {d:.2f} eV")
    print(f"    change on axis {seen:.2e} eV, at probe {rc:.2e} eV, "
          f"ratio {ratio:.2e}")
print(f"{M_FEW} strongest 1s band poles, n={M_FEW}, error at sampled band energies:")
print(f"  250-digit data, maximum {max(full):.1e} eV")
print(f"  double-precision data, median {np.median(rounded):.2e} eV")
print("PASS")
```

It prints:

```
Orbitals 24, occupied 5, RPA excitations 95
Midgap mu = -2.595 eV; lowest RPA energy = 7.651 eV
Nodes: w from 2 to 800 eV, geometric
Pole sum vs frequency integral, max relative error 1.9e-14
Energies below are absolute unless marked 'from mu'
HOMO: PBE level -6.119 eV, exchange-corrected level -13.434 eV
  poles kept 502, pole-free half-width 11.174 eV from mu
  exact QP -11.1700 eV, Z 0.867 (-8.575 eV from mu)
  Pade n=16 QP -11.1700 eV, Z 0.867; difference -3.67e-07 eV
  median Sigma error, n=4,8,12,16: 3.02e-02, 4.22e-03, 1.87e-05, 4.24e-07 eV
  same, n=16, relative noise 1e-08: 8.36e-05 eV
2a1: PBE level -24.567 eV, exchange-corrected level -36.250 eV
  poles kept 665, pole-free half-width 11.174 eV from mu
  exact QP -30.9699 eV, Z 0.587 (-28.374 eV from mu)
  Pade n=16 QP -30.5232 eV, Z 0.664; difference 4.47e-01 eV
  median Sigma error, n=4,8,12,16: 2.27e+00, 6.01e-01, 1.38e+00, 6.81e-01 eV
  same, n=16, relative noise 1e-08: 2.90e+00 eV
O 1s: PBE level -509.911 eV, exchange-corrected level -558.814 eV
  poles kept 665, pole-free half-width 11.174 eV from mu
  exact QP -531.9413 eV, Z 0.331 (-529.346 eV from mu)
  Pade n=16 QP -533.0472 eV, Z 0.588; difference -1.11e+00 eV
  median Sigma error, n=4,8,12,16: 1.40e+01, 1.97e+01, 6.83e-01, 1.86e+00 eV
  same, n=16, relative noise 1e-08: 1.82e+00 eV
HOMO window bound, tested at -D/2 from mu:
  n=4: Pade poles in gap 0, D 11.174 eV, error 5.71e-03 eV, bound 2.32e+00 eV
  n=8: Pade poles in gap 1, D 10.982 eV, error 3.43e-04 eV, bound 4.72e-01 eV
  n=12: Pade poles in gap 0, D 11.174 eV, error 1.03e-06 eV, bound 4.07e-02 eV
  n=16: Pade poles in gap 1, D 11.173 eV, error 6.30e-09 eV, bound 2.58e-03 eV
1s satellite band -569.9 to -517.6 eV: median error 1.87e+01 eV
1s pole-free interval -519.8 to -143.5 eV
  at its middle -331.7 eV: Sigma 4.2018 eV, median error 8.34e-03 eV
Splitting a pole by +-1 eV:
  HOMO: pole -50.29 eV from mu, R 41.787 eV^2, probe distance 41.71 eV
    change on axis 3.29e-04 eV, at probe 5.76e-04 eV, ratio 1.75e+00
  O 1s: pole -554.08 eV from mu, R 237.763 eV^2, probe distance 3.00 eV
    change on axis 1.40e-06 eV, at probe 9.91e+00 eV, ratio 7.09e+06
16 strongest 1s band poles, n=16, error at sampled band energies:
  250-digit data, maximum 3.3e-155 eV
  double-precision data, median 3.11e+01 eV
PASS
```
